\section*{Velocity matrix elements of Bloch electrons from Wannier functions, part 3}

The velocity $v_\alpha=i[H,r_\alpha]$ between Bloch states is computed from Wannier functions $w_n(\mathbf r-\mathbf R)=\langle\mathbf r|\mathbf Rn\rangle$, in Hartree atomic units. The $J$ orthonormal states $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$ are smooth and periodic in $\mathbf k$ (Wannier gauge). Let $\partial_\alpha=\partial/\partial k_\alpha$, $H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}$, $P=\sum_l|u_l\rangle\langle u_l|$, $Q=1-P$, $H_{mn}(\mathbf R)=\langle\mathbf 0m|H|\mathbf Rn\rangle$, with lattice Fourier sum $H^W_{mn}=\langle u_m|H_{\mathbf k}|u_n\rangle$. For $\phi_{\mathbf k}$ with Bloch periodicity, \eqref{eq:unfold} holds:
\begin{align}
&\langle\psi_{m\mathbf k}|\phi_{\mathbf k}\rangle=\langle\mathbf 0m|\phi_{\mathbf k}\rangle\label{eq:unfold}\\
&A^W_{\alpha,mn}(\mathbf k)=i\langle u_{m\mathbf k}|\partial_\alpha u_{n\mathbf k}\rangle\label{eq:Adef}\\
&\langle u_m|\partial_\alpha u_n\rangle=-iA^W_{\alpha,mn},\qquad\langle\partial_\alpha u_m|u_n\rangle=+iA^W_{\alpha,mn}\label{eq:Auses}\\
&e^{i\mathbf k\cdot\mathbf r}\,i\,\partial_\alpha u_{n\mathbf k}(\mathbf r)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\,(r_\alpha-R_\alpha)\,w_n(\mathbf r-\mathbf R)\label{eq:du}\\
&A^W_{\alpha,mn}(\mathbf k)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\langle\mathbf 0m|(r_\alpha-R_\alpha)|\mathbf Rn\rangle=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\langle\mathbf 0m|r_\alpha|\mathbf Rn\rangle\label{eq:Apos}\\
&\partial_\alpha H^W_{mn}=\langle\partial_\alpha u_m|H_{\mathbf k}|u_n\rangle+v^W_{\alpha,mn}+\langle u_m|H_{\mathbf k}|\partial_\alpha u_n\rangle\label{eq:product}\\
&\langle u_m|H_{\mathbf k}|\partial_\alpha u_n\rangle=\sum_l H^W_{ml}\,(-i)A^W_{\alpha,ln}+\langle u_m|H_{\mathbf k}Q|\partial_\alpha u_n\rangle\label{eq:right}\\
&\Delta_{\alpha,mn}=-\langle\partial_\alpha u_m|QH_{\mathbf k}|u_n\rangle-\langle u_m|H_{\mathbf k}Q|\partial_\alpha u_n\rangle\label{eq:Delta}\\
&v^W_\alpha(\mathbf k)=\partial_\alpha H^W(\mathbf k)+i\big[H^W(\mathbf k),A^W_\alpha(\mathbf k)\big]\label{eq:main}
\end{align}
\eqref{eq:main} is for isolated groups ($\Delta_\alpha=0$); otherwise add $\Delta_\alpha$. For unitary basis change $W$, $K_\alpha=W^\dagger\partial_\alpha W$. $U$ diagonalizes $H^W$ (eigenvalues $\varepsilon_n$); $\bar X=U^\dagger XU$, $|u^H_n\rangle=\sum_m|u_m\rangle U_{mn}$, $D_\alpha=U^\dagger\partial_\alpha U$. On mesh $k_j=2\pi j/(Na)$, \eqref{eq:alias} holds; interpolation converges exponentially if $H^W(k)$ is analytic in a strip.
\begin{align}
&A'_\alpha=W^\dagger A^W_\alpha W+iK_\alpha\label{eq:gaugeA}\\
&\partial_\alpha H'=-K_\alpha H'+W^\dagger(\partial_\alpha H^W)W+H'K_\alpha=W^\dagger(\partial_\alpha H^W)W+[H',K_\alpha]\label{eq:gaugeH}\\
&\bar v_{\alpha,mn}=\overline{(\partial_\alpha H)}_{mn}+i(\varepsilon_m-\varepsilon_n)\,\bar A_{\alpha,mn},\qquad\overline{(\partial_\alpha H)}=U^\dagger(\partial_\alpha H^W)U\label{eq:eigen}\\
&\delta_{mn}\,\partial_\alpha\varepsilon_n=\overline{(\partial_\alpha H)}_{mn}+(\varepsilon_m-\varepsilon_n)D_{\alpha,mn}\label{eq:HF}\\
&A^H_{\alpha,mn}=i\langle u^H_m|\partial_\alpha u^H_n\rangle=\bar A_{\alpha,mn}+iD_{\alpha,mn}\label{eq:AH}\\
&\bar v_{\alpha,mn}=i(\varepsilon_m-\varepsilon_n)\,A^H_{\alpha,mn}\qquad(\varepsilon_m\neq\varepsilon_n)\label{eq:inter}\\
&\frac1N\sum_je^{-ik_jR}H^W(k_j)=\sum_{L=-\infty}^{\infty}H(R+LNa)\label{eq:alias}
\end{align}
Model A: $a=6$ bohr, $g=2\pi/a$, $V(x)=-0.8\cos gx+0.1\sin2gx$ Ha, two lowest bands, 33 plane waves, $N=65$. Projection gauge: columns of $PG\,(G^\dagger PG)^{-1/2}$, $G$ holding normalized $e^{-x^2/2\sigma^2}$ and $x\,e^{-x^2/2\sigma^2}$, $\sigma=1$ bohr. Centres $\tau_n=\langle0n|x|0n\rangle$: $-0.001242$, $0.153445$ bohr. Test points: $k/(\pi/a)=0.13,0.3,-0.62,0.91$. At $k=0.3\pi/a$:
\begin{center}
\begin{tabular}{lccc}
&11&22&12\\
$H^W$&$-0.372521$&$+0.421672$&$+0.037527+0.016794i$\\
$\partial H^W$&$+0.019702$&$-0.313527$&$-0.004357+0.053524i$\\
$A^W$&$-0.000128$&$+0.196648$&$+0.834947+0.004736i$
\end{tabular}
\end{center}
\begin{align}
v^W_{11}&=0.019702-0.027688=-0.007986,\nonumber\\
v^W_{22}&=-0.313527+0.027688=-0.285839.\label{eq:exWdiag}
\end{align}

\subsection{Model A between band states}

At $k=0.3\pi/a$ the eigenvalues are $\varepsilon_1=-0.374644$ and $\varepsilon_2=0.423794$ Ha, with $\varepsilon_2-\varepsilon_1=0.798438$ Ha $=21.7$ eV; the third band lies at $0.882379$ Ha. With the diagonal of $U$ chosen real and positive,
\begin{equation}
U=\begin{pmatrix}0.998670 & 0.047063+0.021061i\\ -0.047063+0.021061i & 0.998670\end{pmatrix}.
\label{eq:exU}
\end{equation}
The first diagonal element is $|U_{11}|^2\partial H_{11}+|U_{21}|^2\partial H_{22}+2\,{\rm Re}(U_{11}^*\,\partial H_{12}\,U_{21})$. With $|U_{11}|^2=0.997342$, $|U_{21}|^2=0.002658$ and ${\rm Re}(\partial H_{12}U_{21})=0.000205-0.001127=-0.000922$,
\begin{equation}
\overline{(\partial H)}_{11}=0.019650-0.000834-0.001842=0.016974 .
\end{equation}
In the same way $\overline{(\partial H)}_{22}=-0.310799$ a.u. The exact momentum expectation values and the finite-difference slopes of the plane-wave bands are both $+0.016974$ and $-0.310799$ a.u., or $3.71\times10^4$ and $-6.80\times10^5$ m/s with $1$ a.u. $=2.187691\times10^6$ m/s. The diagonal elements $\bar A_{11}=-0.078290$ and $\bar A_{22}=0.274811$ bohr are not zero and play no part. The sum of the two velocities, $-0.293825$ a.u., equals the trace of \eqref{eq:exWdiag} and of $\partial H^W$, as the tracelessness of the commutator requires, but the Wannier-gauge element $v^W_{11}=-0.0080$ is not the velocity $+0.0170$ of band 1.

For the interband element, $\overline{(\partial H)}_{12}=0.011219+0.060494i$ a.u. and $\bar A_{12}=0.821990-0.001062i$ bohr. Then
\begin{align}
i(\varepsilon_1-\varepsilon_2)\bar A_{12}&=-0.798438\,i\,(0.821990-0.001062i)=-0.000848-0.656308i,\nonumber\\
\bar v_{12}&=(0.011219-0.000848)+(0.060494-0.656308)i\nonumber\\
&=0.010371-0.595814i ,
\label{eq:exv12}
\end{align}
equal to the exact momentum matrix element in all printed digits, with $|\bar v_{12}|=0.596$ a.u. $=1.30\times10^6$ m/s. The route through \eqref{eq:AH} gives $D_{12}=\overline{(\partial H)}_{12}/0.798438=0.014051+0.075765i$, so $iD_{12}=-0.075765+0.014051i$ and $A^H_{12}=0.746225+0.012989i$ bohr; multiplication by $-0.798438\,i$ returns \eqref{eq:exv12}. The check compares \eqref{eq:AH} and \eqref{eq:inter} with finite differences of the exact eigenvectors. Without the position term the modulus would be $0.0615$ a.u., and $(0.061526/0.595904)^2=0.0107$: about one percent of the true transition strength at this $k$, with the imaginary part of opposite sign.

\subsection{Phases that include the Wannier centres}

A second convention writes the Fourier sum with the centres in the phase,
\begin{equation}
\tilde H_{mn}(\mathbf k)=\sum_{\mathbf R}e^{i\mathbf k\cdot(\mathbf R+\boldsymbol\tau_n-\boldsymbol\tau_m)}H_{mn}(\mathbf R)=(T^\dagger H^WT)_{mn},\qquad T={\rm diag}(e^{i\mathbf k\cdot\boldsymbol\tau_n}).
\label{eq:centre}
\end{equation}
The matrix $T$ is unitary and smooth, though not periodic in $\mathbf k$, and \eqref{eq:gaugeA} and \eqref{eq:gaugeH} are local statements that do not need periodicity. Here $K_\alpha=i\tau_\alpha$ with $\tau_\alpha={\rm diag}(\tau_{\alpha,n})$, which commutes with $T$, so
\begin{equation}
\partial_\alpha\tilde H=T^\dagger\big(\partial_\alpha H^W+i[H^W,\tau_\alpha]\big)T,\qquad \tilde A_\alpha=T^\dagger\big(A^W_\alpha-\tau_\alpha\big)T .
\label{eq:centre2}
\end{equation}
The derivative of $\tilde H$ contains the part of the position term that comes from the centres and omits $i[H^W,A^W_\alpha-\tau_\alpha]$, which holds the on-site dipoles and all intercell elements. For two bands, orthogonality of the columns of $U$ gives $U_{11}^*U_{12}=-U_{21}^*U_{22}$, and so
\begin{equation}
\bar\tau_{12}=\tau_1U_{11}^*U_{12}+\tau_2U_{21}^*U_{22}=(\tau_2-\tau_1)\,U_{21}^*U_{22},\qquad|\bar\tau_{12}|\le\tfrac12|\tau_2-\tau_1| ,
\label{eq:tau12}
\end{equation}
the bound following from $|U_{21}|^2+|U_{22}|^2=1$.

In model A the centres do not help; they make matters slightly worse. The largest deviation of the 12 element from the exact one over the four test points is $0.7154$ a.u. with no position term and $0.7212$ a.u. with centres. Equation \eqref{eq:tau12} accounts for the direction at $k=0.3\pi/a$: $\tau_2-\tau_1=0.154687$ bohr and \eqref{eq:exU} give $\bar\tau_{12}=-0.007270-0.003254i$ bohr, whose real part is opposite in sign to that of $\bar A_{12}$, so the omitted quantity grows from $|\bar A_{12}|=0.822$ to $|\bar A_{12}-\bar\tau_{12}|=0.829$ bohr.

Model B is the contrasting case: $a=8$ bohr, $V=-0.6\cos2gx+0.05\cos gx+0.04\sin gx$ Ha, two wells per cell, and Gaussians of width $0.9$ bohr at $x=0$ and $4$ bohr. The centres are $-0.040305$ and $4.035253$ bohr. At $k=0.3\pi/a=0.117810$ bohr$^{-1}$, where $\varepsilon_2-\varepsilon_1=0.127864$ Ha, the modulus $|\bar v_{12}|$ is $0.2291$ a.u. with no position term, $0.0681$ a.u. with centres and $0.0690$ a.u. in full. Omitting the term now overestimates: $(0.229050/0.069007)^2=11.0$ times the true strength. The centre piece can be as large as $0.127864\times4.075558/2=0.26$ a.u. by the bound in \eqref{eq:tau12}, which leaves room for a cancellation of this size. With centres the modulus is $1.4\%$ below the full value, and over the four test points the largest deviation falls from $0.2194$ to $0.0014$ a.u.

The centre convention is exact when $A^W_\alpha$ is a constant diagonal matrix. In one dimension such a gauge exists for every isolated group. Solve $\partial W_0=iA^WW_0$ with $W_0(0)=1$. The solution is unitary, since $\partial(W_0^\dagger W_0)=W_0^\dagger(-iA^W+iA^W)W_0=0$, and \eqref{eq:gaugeA} gives $A'=W_0^\dagger A^WW_0+i\cdot i\,W_0^\dagger A^WW_0=0$. Because $A^W$ has period $g$, $W_0(k+g)$ solves the same equation and equals $W_0(k)\Lambda$ with $\Lambda=W_0(g)$. Diagonalize this unitary matrix, $\Lambda=Y\,{\rm diag}(e^{i\varphi_n})Y^\dagger$, and set
\begin{equation}
W(k)=W_0(k)\,Y\,{\rm diag}(e^{-ik\tau_n}),\qquad \tau_n=\varphi_n/g .
\label{eq:pt}
\end{equation}
Then $W(k+g)=W_0(k)Y\,{\rm diag}(e^{i\varphi_n}e^{-ig\tau_n}e^{-ik\tau_n})=W(k)$, so the gauge is periodic. The constant $Y$ leaves $A'=0$, and the last factor adds $i(-i\tau)=\tau$. By \eqref{eq:Apos} and translation, $\langle R'm|x|Rn\rangle=(\tau_n+R)\,\delta_{mn}\delta_{RR'}$: these Wannier functions are the eigenfunctions of the position operator projected on the group. The check finds them independently, by diagonalizing the position matrix on a finite chain. For model A the centres move to $-0.733474$ and $+0.885678$ bohr, two hybrids on either side of the well, and the centre convention alone gives $|\bar v_{12}|=0.595904$ a.u., the exact value; for model B it gives $0.069007$ a.u. The on-site dipole has been converted into a separation of centres. For model A the bare derivative in this gauge, with the two centres as quoted, has modulus $0.0455$ a.u. instead of $0.0615$, and $2.39$ a.u. if the second function is assigned to the next cell, $\tau_2\to\tau_2+a$, which shows the gauge dependence of the split. The sum of the centres of model A, $0.15220$ bohr, is the same in both gauges. By \eqref{eq:Apos} the sum is the zone average of the trace of $A^W$. By \eqref{eq:gaugeA} this trace changes by $i\,\partial\ln\det W=-\partial\theta$, with $\det W=e^{i\theta(k)}$. For periodic $W$ the phase $\theta$ changes by $2\pi n$ over the zone, so the average changes by $-2\pi n/g=-na$. The sum is therefore fixed modulo $a$. The integer reflects the freedom $\varphi_n\to\varphi_n+2\pi$, which moves $\tau_n$ by one cell, and it is zero for the two centres quoted, which are those nearest the origin.

In more dimensions there is an obstruction. Define $F_{\alpha\beta}=\partial_\alpha A_\beta-\partial_\beta A_\alpha-i[A_\alpha,A_\beta]$. From \eqref{eq:Adef} the second derivatives of $u$ cancel, leaving $\partial_\alpha A_\beta-\partial_\beta A_\alpha=i\langle\partial_\alpha u|\partial_\beta u\rangle-i\langle\partial_\beta u|\partial_\alpha u\rangle$. Inserting $P+Q$, the $P$ part of $\langle\partial_\alpha u|\partial_\beta u\rangle$ is $(iA_\alpha)(-iA_\beta)=A_\alpha A_\beta$ by \eqref{eq:Auses}, which supplies $i[A_\alpha,A_\beta]$ and cancels the commutator in $F$:
\begin{equation}
F_{\alpha\beta,mn}=i\langle\partial_\alpha u_m|Q|\partial_\beta u_n\rangle-i\langle\partial_\beta u_m|Q|\partial_\alpha u_n\rangle .
\label{eq:F}
\end{equation}
Under a change of basis, $Q|\partial_\alpha u'_n\rangle=\sum_mQ|\partial_\alpha u_m\rangle W_{mn}$, because the term with $\partial_\alpha W$ lies in the range of $P$; hence $F'=W^\dagger FW$. Constant diagonal connections have $F=0$, so a group with $F\neq0$ at any $\mathbf k$ admits no gauge in which the centres exhaust the position matrix in all directions at once. This argument is analytic; the one-dimensional check does not touch it.

\subsection{Subspaces that are not invariant under $H$}

When the bands of interest overlap others, as in metals, the $J$ states are chosen by disentanglement and span a space that contains the true eigenstates only inside a frozen energy window. Then $\Delta_\alpha$ must be kept. The relation just used, $Q|\partial_\alpha u^H_n\rangle=\sum_mQ|\partial_\alpha u_m\rangle U_{mn}$, shows that the rotated matrix has the form \eqref{eq:Delta} with the states $u^H$:
\begin{equation}
\bar\Delta_{\alpha,mn}=-\langle\partial_\alpha u^H_m|QH_{\mathbf k}|u^H_n\rangle-\langle u^H_m|H_{\mathbf k}Q|\partial_\alpha u^H_n\rangle .
\label{eq:Deltabar}
\end{equation}
A true eigenstate that lies in the subspace is an eigenvector of $PH_{\mathbf k}P$ with its exact energy. It is therefore one of the $u^H_n$ (if its energy happens to coincide with another eigenvalue of $PH_{\mathbf k}P$, the eigenvectors must be chosen so that it is), and $QH_{\mathbf k}|u^H_n\rangle=\varepsilon_nQ|u^H_n\rangle=0$. The first term of \eqref{eq:Deltabar} vanishes if $n$ is such a state and the second if $m$ is. Equation \eqref{eq:eigen} therefore holds when both states are frozen, and fails in general when either is not. The failure includes the diagonal: for a state outside the window, \eqref{eq:HF} still makes $\overline{(\partial_\alpha H)}_{nn}$ the slope of the interpolated band, but that slope differs from the expectation value of the velocity by $\bar\Delta_{\alpha,nn}$ and need not resemble the slope of any true band. The missing information is a third matrix. With $B_{\alpha,mn}=i\langle u_m|H_{\mathbf k}|\partial_\alpha u_n\rangle$, which \eqref{eq:du} and \eqref{eq:unfold} turn into $\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\langle\mathbf 0m|H(r_\alpha-R_\alpha)|\mathbf Rn\rangle$, the last term of \eqref{eq:product} is $-iB_\alpha$ and the first is its adjoint $iB_\alpha^\dagger$, so that $v^W_\alpha=\partial_\alpha H^W+i(B_\alpha-B_\alpha^\dagger)$ for any subspace. For an isolated group \eqref{eq:right} gives $B_\alpha=H^WA^W_\alpha$, and \eqref{eq:main} is recovered.

The check adds to the two lowest bands of model A a third state, the second Hermite Gaussian with its components along those bands removed, and mixes all three by the projection gauge. At $k=0.3\pi/a$ the third interpolated level is $1.200$ Ha, against $0.882$ Ha for the true third band. In the frozen $2\times2$ block the difference between the exact velocity and \eqref{eq:eigen} is at most $1\times10^{-13}$ a.u., while $|\bar\Delta_{13}|=0.029$, $|\bar\Delta_{23}|=0.392$ and $|\bar\Delta_{33}|=0.197$ a.u.; the full difference agrees with \eqref{eq:Delta} evaluated by finite differences. In this construction two whole bands are frozen and the subspace is defined by one smooth formula at all $k$. With a window in energy that a band crosses, the subspace is prescribed on the mesh only, and the analyticity assumed after \eqref{eq:alias} is not guaranteed; the convergence of the interpolation then has to be established for the case at hand.

\section*{Computed values}
\begin{verbatim}
plane waves 33, mesh N = 65, grid 48 points/cell, test k/(pi/a) = [0.13, 0.3, -0.62, 0.91]
velocity unit = 2.187691e+06 m/s, 1 Ha = 27.21139 eV
A: a = 6.0 bohr, cos {1: -0.8} Ha, sin {2: 0.1} Ha, sigma = 1.0 bohr
A: k = 0.3 pi/a = 0.157080 1/bohr
A: centres = -0.001242, 0.153445 bohr
A: H(R=0a) 11,12,21,22 = -0.370521 +0.037007 +0.037007 +0.392618 Ha
A: H(R=1a) 11,12,21,22 = -0.001787 +0.009784 -0.008913 +0.026621 Ha
A: H(R=2a) 11,12,21,22 = -0.000102 +0.000860 -0.000851 +0.002361 Ha
A: x(R=0a) 11,12,21,22 = -0.001242 +0.805954 +0.805954 +0.153445 bohr
A: x(R=1a) 11,12,21,22 = +0.001723 +0.037932 +0.032379 +0.048834 bohr
A: x(R=2a) 11,12,21,22 = +0.000687 +0.009886 +0.009658 +0.011856 bohr
A: HW 11 = -0.372521, 22 = +0.421672, 12 = +0.037527+0.016794i Ha
A: dHW 11 = +0.019702, 22 = -0.313527, 12 = -0.004357+0.053524i a.u.
A: AW 11 = -0.000128, 22 = +0.196648, 12 = +0.834947+0.004736i bohr
A: vW 11 = -0.007986, 22 = -0.285839, 12 = -0.003900-0.602200i a.u.
A: U 11,12,21,22 = +0.998670+0.000000i +0.047063+0.021061i -0.047063+0.021061i +0.998670+0.000000i
A: e1, e2, e3(exact) = -0.374644, 0.423794, 0.882379 Ha
A: e2 - e1 = 0.798438 Ha = 21.7266 eV
A: dHbar 11, 22 = +0.016974, -0.310799 a.u.
A: exact p 11, 22 = +0.016974, -0.310799 a.u.
A: band slopes = +0.016974, -0.310799 a.u.
A: v11, v22 = +3.7134e+04, -6.7993e+05 m/s
A: Abar 11, 22 = -0.078290, +0.274811, 12 = +0.821990-0.001062i bohr
A: dHbar 12 = +0.011219+0.060494i a.u., modulus 0.061526
A: i(e1-e2)Abar 12 = -0.000848-0.656308i a.u.
A: vbar 12 = +0.010371-0.595814i a.u., exact p 12 = +0.010371-0.595814i a.u.
A: |v12| = 0.595904 a.u. = 1.3037e+06 m/s
A: |dHbar12|^2/|v12|^2 = 1.0660e-02
A: Wannier-gauge (i[H,A])_11 = -0.027688 a.u.
A: max|vW error| at N = 5, 9, 17: 8.00e-03 5.32e-04 1.37e-06 a.u.
A: PxP centres = -0.733474, +0.885678 bohr
A: PxP gauge |v12| with centres = 0.595904, without = 0.045543 a.u.
A shifted by 1.3 bohr: AW11 change = 1.300000 bohr, max v change = 1.8e-14 a.u.
B: a = 8.0 bohr, cos {2: -0.6, 1: 0.05} Ha, sin {1: 0.04} Ha, sigma = 0.9 bohr
B: centres = -0.040305, 4.035253 bohr; k = 0.117810 1/bohr; e2 - e1 = 0.127864 Ha
B: |v12| no A = 0.229050, centres = 0.068060, full = 0.069007 a.u.
B: PxP centres = -0.040300, +4.035248 bohr, |v12| = 0.069007 a.u.
A: max error full 2.0e-13, no A 0.7154, centres 0.7212 a.u.
B: max error full 1.4e-13, no A 0.2194, centres 0.0014 a.u.
nonlocal: max error full 2.2e-13, no A 0.6553, centres 0.6609 a.u.
nonlocal: D = 0.3 Ha bohr, s = 0.7 bohr, max|v - p| = 0.046962 a.u.
crossing (a = 8.0 bohr, cos {2: -0.6} Ha, k = pi/a): max|AW| = 4.0000 bohr
crossing: eig dHW = -0.211430, +0.211430, branch slope = 0.211430 a.u.
entangled, k = 0.3 pi/a: e3 interpolated 1.200100, exact 0.882379 Ha
entangled: max|Delta| frozen block = 9.8e-14 a.u.
entangled: |Delta| 13, 23, 33 = 0.028784 0.391501 0.197375 a.u.
\end{verbatim}
